# Asymptotic Exchange Energy Density and the Becke Gradient Term: a numerical check

```python
"""
Result under test (hartree atomic units):
  exact exchange energy density of one spin channel
      e_x(r) = -1/2 Int |gamma(r,r')|^2 / |r-r'| d3r'  ->  -rho(r)/(2r),
  and the Becke gradient term
      e_B = -beta rho^(4/3) x^2/(1 + 6 beta x asinh x),  x = |grad rho|/rho^(4/3),
  has the same limit for every beta > 0 and every decay constant a > 0 of an
  exponential tail, provided that |grad rho|/rho also tends to a. This can fail
  on rays parallel to a nodal plane of the slowest-decaying orbital.
Symbols: rho spin density, gamma spin density matrix, r distance from the centre,
  Z strength of the model Coulomb field, ratio = -2 r e / rho (limit 1).
Model: hydrogenic 1s, 2s, 2pz orbitals, each doubly occupied, no interaction.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from pyscf.dft import libxc

mp.mp.dps = 30
Z = 2
BETA = mp.mpf("0.0042")
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def orbitals(r, cosine, lib):
    """Values of 1s, 2s, 2pz; lib is numpy or mpmath."""
    pref = lib.sqrt(Z**3 / (32 * lib.pi))
    tail = lib.exp(-Z * r / 2)
    return (lib.sqrt(Z**3 / lib.pi) * lib.exp(-Z * r),
            pref * (2 - Z * r) * tail,
            pref * Z * r * cosine * tail)


def exact_exchange(r, cosine):
    """Energy per electron, hole norm, largest |psi_r|^2/rho(r').
    cosine = 1: point on the z axis; cosine = 0: point in the nodal plane,
    where gamma holds only s orbitals and any polar axis may be used.
    The angle is replaced by the distance s = |r-r'|, removing the singularity."""
    here = orbitals(r, cosine, np)
    rho_here = sum(v * v for v in here)
    t_rad, w_rad = np.polynomial.legendre.leggauss(40)
    t_ang, w_ang = np.polynomial.legendre.leggauss(8)
    edges = {0.0, 1.0, 3.0, 8.0, 20.0, 60.0}
    if r < 60:
        edges.add(float(r))
    edges = sorted(edges)
    coulomb = norm = bound = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        rp = (lo + (hi - lo) * (t_rad + 1) / 2)[:, None]
        w_rp = (w_rad * (hi - lo) / 2)[:, None]
        half = np.minimum(r, rp)
        s = np.abs(r - rp) + half * (t_ang + 1)[None, :]
        u = (r * r + rp * rp - s * s) / (2 * r * rp)
        there = orbitals(rp, u, np)
        gamma = sum(p * q for p, q in zip(here, there))
        hole = gamma**2 / rho_here
        rho_there = sum(q * q for q in there)
        weight = 2 * np.pi * w_rp * rp * half * w_ang[None, :] / r
        coulomb += np.sum(weight * hole)
        norm += np.sum(weight * hole * s)
        bound = max(bound, np.max(hole / rho_there))
    return -coulomb / 2, norm, bound


def becke_term(rho, grad, beta=BETA):
    x = grad / rho**(mp.mpf(4) / 3)
    return -beta * rho**(mp.mpf(4) / 3) * x**2 / (1 + 6 * beta * x * mp.asinh(x))


def rho_axis(r):
    return sum(v * v for v in orbitals(r, 1, mp))


def becke_per_electron(density, r, beta=BETA):
    r = mp.mpf(r)
    rho = density(r)
    return becke_term(rho, abs(mp.diff(density, r)), beta) / rho


def local_per_electron(r):
    c_local = mp.mpf(3) / 2 * (3 / (4 * mp.pi))**(mp.mpf(1) / 3)
    return -c_local * rho_axis(mp.mpf(r))**(mp.mpf(1) / 3)


def ratio_becke(density, r, beta=BETA):
    return -2 * r * becke_per_electron(density, r, beta)


print(f"model: Z = {Z}, decay constant a = {Z} bohr^-1, beta = {float(BETA)}")

# The complete functional agrees with the library implementation.
for r in (1, 3):
    rho = float(rho_axis(mp.mpf(r)))
    slope = float(mp.diff(rho_axis, mp.mpf(r)))
    channel = np.array([[rho], [0.0], [0.0], [slope]])
    library = float(libxc.eval_xc("B88,", (channel, channel), spin=1)[0][0])
    ours = float(becke_per_electron(rho_axis, r) + local_per_electron(r))
    assert abs(ours / library - 1) < 1e-6
    print(f"r = {r} bohr: full B88 {ours:.6f}, libxc {library:.6f} hartree/electron")

# Exact exchange on the axis beside the Becke and local terms.
print("energies per electron on the z axis, hartree:")
print("r/bohr   exact      -1/(2r)    Becke term  local term")
for r in (5, 10, 20, 50, 200):
    exact, norm, bound = exact_exchange(r, 1)
    assert abs(norm - 1) < 1e-9
    assert bound <= 1 + 1e-9
    becke = float(becke_per_electron(rho_axis, r))
    local = float(local_per_electron(r))
    print(f"{r:5d}  {exact:.6f}  {-1/(2*r):.6f}  {becke:.6f}  {local:.3e}")
    print(f"       ratios to -1/(2r): exact {-2*r*exact:.5f}, Becke {-2*r*becke:.5f}")
    if r == 20:
        print(f"       in eV: exact {exact*HARTREE_EV:.4f}, "
              f"Becke {becke*HARTREE_EV:.4f}")
assert abs(local / becke) < 1e-12

# Approach of the exact ratio: displacement and second moment of the sp hybrid.
r = 200
measured = r * (-2 * r * exact_exchange(r, 1)[0] - 1)
predicted = 3 / Z + 6 / (Z**2 * r)
assert abs(measured - predicted) < 1e-3
print(f"r*(exact ratio - 1) at r = {r} bohr: {measured:.5f} bohr")
print(f"  hybrid moments predict {predicted:.5f} bohr; displacement {3/Z:.3f} bohr")
plane_energy, plane_norm, _ = exact_exchange(20, 0)
assert abs(plane_norm - 1) < 1e-9 and abs(-40 * plane_energy - 1) < 1e-8
print(f"nodal plane, r = 20 bohr: exact ratio {-40*plane_energy:.8f}")

# Slow approach of the Becke term on the model density.
log_norm = mp.log(mp.mpf(Z)**5 / (16 * mp.pi))
for r in (200, 1000, 10000):
    deviation = ratio_becke(rho_axis, r) - 1
    first_order = (2 * mp.log(r) + log_norm - 3 * mp.log(2 * Z) - 2) / (Z * r)
    print(f"r = {r} bohr: Becke ratio - 1 = {float(deviation):.4e}, "
          f"first order {float(first_order):.4e}")
assert abs(deviation / first_order - 1) < 5e-3
assert abs(deviation) < 1e-3

# Role of beta at moderate and large distance.
for r in (10, 40):
    values = [ratio_becke(rho_axis, r, mp.mpf(b)) for b in ("0.001", "0.0042", "0.1")]
    print(f"r = {r} bohr: Becke ratio for beta 0.001, 0.0042, 0.1: "
          + ", ".join(f"{float(v):.6f}" for v in values))
assert max(values) - min(values) < 1e-6

# Any beta and any decay constant, pure exponential densities.
for a in (0.5, 2, 5):
    ratios = [ratio_becke(lambda q: mp.exp(-a * q), 10000, mp.mpf(b))
              for b in ("0.001", "0.0042", "1")]
    assert all(abs(v - 1) < 2e-3 for v in ratios)
    assert max(ratios) - min(ratios) < mp.mpf("1e-20")
    print(f"exp(-a r), a = {a} bohr^-1, r = 10000 bohr: ratio {float(ratios[1]):.6f}")

# A Gaussian tail breaks the limit.
gauss_ratio = ratio_becke(lambda q: mp.exp(-q * q), 100)
assert abs(gauss_ratio - 2) < 0.01
print(f"Gaussian exp(-r^2), r = 100 bohr: ratio {float(gauss_ratio):.5f}")


# Potential of the Becke term from its functional derivative.
# Derivatives use logarithmic scaling because the density is extremely small.
def becke_potential(r, a):
    def density(q):
        return mp.exp(-a * q)

    def by_gradient(q):
        rho, grad = density(q), a * density(q)
        return mp.diff(lambda t: becke_term(rho, grad * mp.exp(t)), 0) / grad

    rho, grad = density(r), a * density(r)
    by_density = mp.diff(lambda t: becke_term(rho * mp.exp(t), grad), 0) / rho
    return by_density + mp.diff(lambda q: q * q * by_gradient(q), r) / r**2


for a in (1, 2):
    r = mp.mpf(10000)
    scaled = r**2 * becke_potential(r, a)
    limit = -5 / (2 * a)
    assert abs(scaled / limit - 1) < 0.01
    print(f"a = {a} bohr^-1: r^2 * Becke potential = {float(scaled):.5f} "
          f"hartree bohr^2, limit {limit:.5f}")

# One-electron channel: exact exchange potential is minus its Coulomb potential.
q, w = np.polynomial.legendre.leggauss(100)
radius = 20.0
points = radius * (q + 1)
density_1s = orbitals(points, 1, np)[0]**2
one_electron = -np.sum(w * radius * 4 * np.pi * points**2 * density_1s
                       / np.maximum(points, radius))
assert abs(radius * one_electron + 1) < 1e-8
print(f"one 1s electron, r = 20 bohr: r * exact potential = "
      f"{radius*one_electron:.6f} hartree bohr")

print("all assertions hold")
```

Printed output:

```
model: Z = 2, decay constant a = 2 bohr^-1, beta = 0.0042
r = 1 bohr: full B88 -0.448710, libxc -0.448710 hartree/electron
r = 3 bohr: full B88 -0.224126, libxc -0.224126 hartree/electron
energies per electron on the z axis, hartree:
r/bohr   exact      -1/(2r)    Becke term  local term
    5  -0.134830  -0.100000  -0.045235  -7.816e-02
       ratios to -1/(2r): exact 1.34830, Becke 0.45235
   10  -0.058287  -0.050000  -0.044530  -4.574e-03
       ratios to -1/(2r): exact 1.16574, Becke 0.89061
   20  -0.026971  -0.025000  -0.024635  -9.395e-06
       ratios to -1/(2r): exact 1.07884, Becke 0.98541
       in eV: exact -0.7339, Becke -0.6704
   50  -0.010306  -0.010000  -0.010128  -3.603e-14
       ratios to -1/(2r): exact 1.03061, Becke 1.01276
  200  -0.002519  -0.002500  -0.002525  -3.394e-57
       ratios to -1/(2r): exact 1.00754, Becke 1.01013
r*(exact ratio - 1) at r = 200 bohr: 1.50752 bohr
  hybrid moments predict 1.50750 bohr; displacement 1.500 bohr
nodal plane, r = 20 bohr: exact ratio 1.00000000
r = 200 bohr: Becke ratio - 1 = 1.0130e-02, first order 9.9654e-03
r = 1000 bohr: Becke ratio - 1 = 3.6197e-03, first order 3.6025e-03
r = 10000 bohr: Becke ratio - 1 = 5.9092e-04, first order 5.9051e-04
r = 10 bohr: Becke ratio for beta 0.001, 0.0042, 0.1: 0.846548, 0.890605, 0.904701
r = 40 bohr: Becke ratio for beta 0.001, 0.0042, 0.1: 1.010290, 1.010290, 1.010290
exp(-a r), a = 0.5 bohr^-1, r = 10000 bohr: ratio 1.000000
exp(-a r), a = 2 bohr^-1, r = 10000 bohr: ratio 0.999792
exp(-a r), a = 5 bohr^-1, r = 10000 bohr: ratio 0.999862
Gaussian exp(-r^2), r = 100 bohr: ratio 1.99641
a = 1 bohr^-1: r^2 * Becke potential = -2.49917 hartree bohr^2, limit -2.50000
a = 2 bohr^-1: r^2 * Becke potential = -1.24958 hartree bohr^2, limit -1.25000
one 1s electron, r = 20 bohr: r * exact potential = -1.000000 hartree bohr
all assertions hold
```
